\section*{Appendix: Response of faceted SiGe islands to misfit and facet energy}

\subsection*{Model and conventions}

A coherent island of $\mathrm{Si}_{1-x}\mathrm{Ge}_{x}$ sits on a substrate whose Ge fraction is $x_s$. The reference case is $x=$ 0.5 on Si, $x_s=0$. The island is a square pyramid with base side $s$, facet angle $\theta$ and volume $V=s^3\tan\theta/6$. Its energy $E$ is measured from the same volume spread as a flat strained film, whose surface energy per area $\gamma_s$ is independent of thickness. The facets have surface energy $\gamma_e$. Edge energies, intermixing and interactions between islands are left out.

Two shapes compete. The pyramid (index 1) has $\{105\}$ facets, $\tan\theta_1=1/5$. The dome (index 2) is represented by a steeper pyramid with $\{113\}$ facets, $\tan\theta_2=\sqrt2/3$.

Creating the facets and covering the base costs $s^2(\gamma_e\sec\theta-\gamma_s)$. With $s=6^{1/3}(V\cot\theta)^{1/3}$ this becomes
\begin{equation}
E_{\rm surf}=6^{2/3}\,\Gamma V^{2/3}\tan^{1/3}\theta,\qquad
\Gamma=\gamma_e\csc\theta-\gamma_s\cot\theta .
\end{equation}

Island and substrate are treated as one isotropic elastic half-space with shear modulus $G$ and Poisson ratio $\nu$, and the elastic energy is taken to second order in the slope. A film of local height $h$ under misfit stress $\sigma$ then loads the surface with the tangential force density $\sigma\nabla h$. A tangential point force $F_j$ displaces the surface by
\begin{equation}
u_i=\frac{1}{2\pi G}\left[(1-\nu)\frac{\delta_{ij}}{r}+\nu\frac{x_ix_j}{r^3}\right]F_j .
\end{equation}
The second term has zero divergence in the plane, so it drops out for a gradient load after integration by parts. The relaxation energy, minus half the force times the displacement, is
\begin{equation}
E_{\rm el}=-\frac c2\iint\frac{\nabla h\cdot\nabla' h'}{|\mathbf r-\mathbf r'|}\,d^2r\,d^2r',\qquad
c=\frac{\sigma^2(1-\nu)}{2\pi G}.
\end{equation}

On each facet $\nabla h$ has magnitude $\tan\theta$ and points inward. Hence $E_{\rm el}=-\tfrac12c\,s^3J\tan^2\theta=-\beta cV\tan\theta$, where $J=\beta/3$ is the double integral for unit slope over a unit square. Let $T$, $P$ and $O$ be the double integrals of $1/|\mathbf r-\mathbf r'|$ for one quarter triangle with itself, with a neighbour and with the opposite one. Neighbours have perpendicular gradients and opposite triangles have antiparallel ones, so $J=4(T-O)$. Two neighbours form a similar triangle enlarged by $\sqrt2$, and the integral scales as length cubed, so $2T+2P=2\sqrt2\,T$. The full square gives $Q=4T+8P+4O$. Therefore $J=8\sqrt2\,T-Q$.

Both remaining integrals follow by weighting each separation with the overlap area of the figure and its displaced copy:
\begin{align}
T&=\frac{1}{12\sqrt2}\left[2\int_0^{\pi/2}\frac{d\varphi}{\cos\varphi+\sin\varphi}+4\int_0^{\pi/4}\frac{d\varphi}{\cos\varphi}\right]=\frac{1+\sqrt2}{6}\,L,\\
Q&=4\int_0^1\!\!\int_0^1\frac{(1-x)(1-y)}{\sqrt{x^2+y^2}}\,dx\,dy=4L-\frac43(\sqrt2-1),
\end{align}
with $L=\ln(1+\sqrt2)$ and with $x,y$ here denoting the components of the separation. The total energy is thus
\begin{equation}
E=BV^{2/3}-AV,\quad B=6^{2/3}\Gamma\tan^{1/3}\theta,\quad A=\beta c\tan\theta,\quad
\beta=4(\sqrt2-1)(1+L),
\end{equation}
and $\beta=$ 3.117.

\subsection*{Barrier and change of shape}

For $\Gamma>0$, setting $dE/dV=0$ gives the critical volume $V^*=\left(\frac{2}{3}\frac{B}{A}\right)^3$ and the barrier $E^*=\frac{1}{3}B\,(V^*)^{2/3}$:
\begin{equation}
V^*=\frac{32}{3}\,\frac{\Gamma^3\cot^2\theta}{\beta^3c^3},\qquad
E^*=\frac{16}{3}\,\frac{\Gamma^3\cot\theta}{\beta^2c^2}.
\end{equation}
Let $\Delta B=B_2-B_1$ and $\Delta A=A_2-A_1$, both positive here. The pyramid has the lower energy below the volume $V_\times$ and the dome above it. With the chemical potential per unit volume $\mu=dE/dV$,
\begin{equation}
V_\times=\left(\frac{\Delta B}{\Delta A}\right)^3,\qquad
\mu_2-\mu_1=\frac{2}{3}\,\Delta B\,V_\times^{-1/3}-\Delta A=-\frac{\Delta A}{3}.
\end{equation}
The chemical potential drops when the island changes shape at $V_\times$.

The misfit $f$ is the lattice constant of the free island material minus that of the substrate, divided by the latter. The biaxial stress, positive in tension, is $\sigma=-2G(1+\nu)f/(1-\nu)$, so
\begin{equation}
c=\frac{2G(1+\nu)^2}{\pi(1-\nu)}\,f^2 .
\end{equation}
At fixed surface energies and elastic constants, $E^*\propto f^{-4}$, both volumes vary as $f^{-6}$, and the drop in $\mu$ varies as $f^2$.

\subsection*{Question}

Starting from the reference case, one condition is changed at a time:
\begin{enumerate}
\item[(a)] the Ge fraction of the island is lowered to 0.4;
\item[(b)] the Si substrate is replaced by a relaxed SiGe buffer with Ge fraction 0.25;
\item[(c)] the substrate is replaced by relaxed Ge, $x_s=1$;
\item[(d)] the facet energy $\gamma_e$ of both shapes is raised from the assumed value of 0.99 J/m$^2$ to 1.00 J/m$^2$.
\end{enumerate}
In which direction, and by what factor, do the pyramid's barrier $E^*$ and critical volume $V^*$, the transition volume $V_\times$ and the drop in $\mu$ change?

The model assumes $f=\kappa(x-x_s)$ with $\kappa=$ 0.04, $\gamma_s=$ 1.00 J/m$^2$ and, at the start, $\gamma_e=$ 0.99 J/m$^2$. It also assumes the elastic constants of Si for every composition, and surface energies that do not depend on composition or strain.

\subsection*{Answer by reasoning}

\textbf{(a)} A smaller misfit leaves less elastic energy to pay for the facets. The barrier and both volumes rise, the volumes by the larger factor. The drop in $\mu$ shrinks, since it is purely elastic.

\textbf{(b)} The buffer halves the misfit. The directions are those of (a), with factors $2^4$ for the barrier, $2^6$ for the volumes and $1/4$ for the drop.

\textbf{(c)} The misfit keeps its magnitude and changes sign: the island is now in tension. The energy contains $\sigma^2$, so nothing changes.

\textbf{(d)} The barrier and the critical volume rise as the cube of $\gamma_e\sec\theta_1-\gamma_s$. This is a small difference of two larger terms, so a slight change in $\gamma_e$ has a strong effect. The transition volume moves the other way. At equal volume the facet area is $6^{2/3}(V\cot\theta)^{2/3}\sec\theta$, which is larger for the shallow pyramid than for the dome. Dearer facets therefore penalise the pyramid more, $\Delta B$ falls, and the dome takes over earlier. The drop in $\mu$ contains no surface energy and stays the same.

\subsection*{Answer by calculation}

The compiled constants of Si (Oses 2018) are $C_{11}=$ 165.64 GPa, $C_{12}=$ 63.94 GPa and $C_{44}=$ 79.51 GPa. The Voigt average supplies the isotropic constants:
\begin{equation}
G=\frac{C_{11}-C_{12}+3C_{44}}{5},\quad K=\frac{C_{11}+2C_{12}}{3},\quad
\nu=\frac{K-\frac{2}{3}G}{2\left(K+\frac{1}{3}G\right)} .
\end{equation}
They are $G=$ 68.0 GPa and $\nu=$ 0.218. For the reference misfit of 2.00 percent, $c=$ 0.205 eV/nm$^3$.

The pyramid then has $V^*=$ 27.5 nm$^3$ and $E^*=$ 1.76 eV. The barrier for direct nucleation of the dome is higher, 54.2 eV. The shapes cross at $V_\times=$ 3510 nm$^3$, where $\mu$ drops by 57.8 meV/nm$^3$. These are values of the model.

Repeating the calculation for each change gives the following factors relative to the reference case.

\begin{center}
\begin{tabular}{lcccc}
Change & $E^*$ & $V^*$ & $V_\times$ & drop in $\mu$\\
\hline
(a) less Ge in the island & 2.44 & 3.81 & 3.81 & 0.640\\
(b) SiGe buffer & 16.0 & 64.0 & 64.0 & 0.250\\
(c) Ge substrate & 1.00 & 1.00 & 1.00 & 1.00\\
(d) higher $\gamma_e$ & 8.76 & 8.76 & 0.752 & 1\\
\end{tabular}
\end{center}

In (d), $\gamma_e\sec\theta_1-\gamma_s$ grows by a factor of 2.06, and its cube is the factor for the barrier. The barrier becomes 15.4 eV, while the transition volume falls to 2640 nm$^3$. A change of misfit thus moves nucleation and the change of shape in the same direction, whereas this change of facet energy moves them in opposite directions.